**Weak-field Hall reading of two parallel electron layers**

For layers with sheet densities \(n_i\) and mobilities \(\mu_i\), a one-layer reading of the weak-field Hall slope gives \(n_H=(\sum n_i\mu_i)^2/\sum n_i\mu_i^2\). The program solves the force balance in both layers as a linear system and asserts that it agrees with this formula, with the missing density and with the field dependence, including for random pairs of layers. A resistor network across the bar tests the Hall voltages when a barrier separates the layers. Direct energy integration of the conductivities tests the effect of an energy-dependent mobility. For \(10^{12}\ \mathrm{cm^{-2}}\) in each layer and mobilities of 8000 and 1000 cm²/(V s), the output shows \(n_H=1.246\times10^{12}\ \mathrm{cm^{-2}}\), against a true total of \(2\times10^{12}\ \mathrm{cm^{-2}}\). With a single mobility in each layer, the reading at 0.5 T is only 0.3 % higher. The energy-dependent mobilities tried lower the weak-field reading to between 0.96 and \(1.16\times10^{12}\ \mathrm{cm^{-2}}\).

## Check in Python

```python
"""Weak-field Hall reading of two parallel electron layers.

Result under test: a one-layer reading of the Hall slope gives
    n_H = (n1 mu1 + n2 mu2)^2 / (n1 mu1^2 + n2 mu2^2),
which is below the true total n1 + n2 when the mobilities differ.
n: sheet density, mu: drift mobility, B: magnetic field normal to layers,
Ex, Ey: in-plane field, Jx: total sheet current density along the bar.
All internal quantities are in SI units; printed ones carry their unit.
"""
import numpy as np
from scipy.constants import e, hbar, h, k, m_e, pi
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma


def force_balance(n, mu, B, Jx):
    """Solve v = -mu (E + v x B) in all layers with total Jy = 0.
    Returns apparent density, Ex, Ey and transverse current per layer."""
    M = len(n)
    A = np.zeros((2 * M + 2, 2 * M + 2))
    rhs = np.zeros(2 * M + 2)
    ix, iy = 2 * M, 2 * M + 1
    for i in range(M):
        vx, vy = 2 * i, 2 * i + 1
        A[vx, vx], A[vx, vy], A[vx, ix] = 1, mu[i] * B, mu[i]
        A[vy, vy], A[vy, vx], A[vy, iy] = 1, -mu[i] * B, mu[i]
        A[ix, vx] = -e * n[i]
        A[iy, vy] = -e * n[i]
    rhs[ix] = Jx
    sol = np.linalg.solve(A, rhs)
    Ex, Ey = sol[ix], sol[iy]
    return -Jx * B / (e * Ey), Ex, Ey, -e * n * sol[1:2 * M:2]


def weak_density(n, mu, r=1.0):
    """Derived weak-field formula; r holds the Hall factors."""
    return np.sum(n * mu)**2 / np.sum(r * n * mu**2)


def crossover_field(n, mu):
    return np.sum(n * mu) / (np.sum(n) * mu[0] * mu[1])


def field_density(n, mu, B):
    """Derived apparent density at any classical field."""
    N = np.sum(n)
    drop = 1 / weak_density(n, mu) - 1 / N
    return 1 / (1 / N + drop / (1 + (B / crossover_field(n, mu))**2))


def network_voltages(sigma, mu, B, Ex, W, rho_c, N=801):
    """Hall voltage along each layer from a resistor network across the bar."""
    step = W / (N - 1)
    A = np.zeros((2 * N, 2 * N))
    rhs = np.zeros(2 * N)
    for i in range(2):
        for j in range(N - 1):
            a, b = i * N + j, i * N + j + 1
            g, drive = sigma[i] / step, sigma[i] * mu[i] * B * Ex
            A[a, a] += g
            A[a, b] -= g
            A[b, b] += g
            A[b, a] -= g
            rhs[a] -= drive
            rhs[b] += drive
    for j in range(N):
        g = step / rho_c * (0.5 if j in (0, N - 1) else 1.0)
        A[j, j] += g
        A[j, N + j] -= g
        A[N + j, N + j] += g
        A[N + j, j] -= g
    A[0, :] = 0          # fix the zero of potential
    A[0, 0] = 1
    rhs[0] = 0
    phi = np.linalg.solve(A, rhs)
    return np.array([phi[N - 1] - phi[0], phi[2 * N - 1] - phi[N]])


def energy_weights(eta):
    """Grid x = E/kT and normalised weights E(-df/dE) for a 2D layer."""
    x = np.linspace(0, max(eta, 0) + 40, 200001)
    w = x / (4 * np.cosh((x - eta) / 2)**2)
    return x, w / trapezoid(w, x)


def hall_factor(eta, p):
    """r = <tau^2>/<tau>^2 for tau proportional to E^p."""
    x, w = energy_weights(eta)
    return trapezoid(w * x**(2 * p), x) / trapezoid(w * x**p, x)**2


# Example: rough GaAs/AlGaAs values and round choices
n = np.array([1e12, 1e12]) * 1e4
mu = np.array([8000.0, 1000.0]) * 1e-4
T, B, current, W = 300.0, 0.5, 10e-6, 100e-6
mass = 0.067 * m_e
barrier, spacing = 0.2 * e, 0.050 * e
kT = k * T
Jx = current / W
sigma = e * n * mu
N_total = n.sum()

# Weak-field result against the force-balance solution
nH = weak_density(n, mu)
muH = np.sum(n * mu**2) / np.sum(n * mu)
B_small = 1e-3
n_num, Ex_num, Ey_num, Jy = force_balance(n, mu, B_small, Jx)
assert abs(n_num / nH - 1) < 1e-6
assert abs(-Ey_num / (B_small * Ex_num) / muH - 1) < 1e-5
loop = sigma * (mu - muH) * B_small * Ex_num
assert np.allclose(Jy, loop, rtol=1e-4, atol=0)
assert abs(nH / 1e16 - 1.25) < 0.01

# Deficit and field dependence for random layers and for the example
rng = np.random.default_rng(4)
for _ in range(20):
    nr = rng.uniform(0.2, 3, 2) * 1e16
    mr = rng.uniform(0.05, 1, 2)
    found = force_balance(nr, mr, 1e-4, Jx)[0]
    deficit = nr[0] * nr[1] * (mr[0] - mr[1])**2 / np.sum(nr * mr**2)
    assert abs(nr.sum() - found - deficit) < 1e-5 * nr.sum()
    for field in (0.5, 3.0, 20.0):
        found = force_balance(nr, mr, field, Jx)[0]
        assert abs(found / field_density(nr, mr, field) - 1) < 1e-8
B_star = crossover_field(n, mu)
n_high = force_balance(n, mu, 100 * B_star, Jx)[0]
assert abs(n_high / N_total - 1) < 1e-3
equal = force_balance(n, np.array([0.3, 0.3]), 0.5, Jx)[0]
assert abs(equal / N_total - 1) < 1e-9

# Example at its finite field
n_B, Ex_B, Ey_B, Jy_B = force_balance(n, mu, B, Jx)
Ex0 = Jx / sigma.sum()

# Interlayer exchange: thermionic conductance, then the bar
richardson = 4 * pi * e * mass * k**2 / h**3
conductance = richardson * T**2 * np.exp(-barrier / kT) * e / kT
k0 = np.sqrt(2 * mass * kT) / hbar
kz_part = quad(lambda q: hbar * k0 * q / mass * np.exp(-q * q), 0, 8)[0] * k0
kp_part = quad(lambda q: 2 * pi * q * np.exp(-q * q), 0, 8)[0] * k0**2
flux = 2 * e / (2 * pi)**3 * kz_part * kp_part * np.exp(-barrier / kT)
assert abs(flux * e / kT / conductance - 1) < 1e-7
rho_c = 1 / conductance
lam = np.sqrt(rho_c / np.sum(1 / sigma))


def bar_formula(length):
    edge = 2 * length / W * np.tanh(W / (2 * length))
    return W * B * Ex0 * (muH + (mu - muH) * edge)


V_layers = bar_formula(lam)
V_common = W * B * Ex0 * muH
for factor in (1.0, 100.0, 1e4):
    V_net = network_voltages(sigma, mu, B, Ex0, W, rho_c * factor)
    V_for = bar_formula(lam * np.sqrt(factor))
    # one percent of the shift allows for the finite network spacing
    assert np.allclose(V_net - V_common, V_for - V_common, rtol=1e-2, atol=0)
n_layers = current * B / (e * V_layers)

# Incomplete degeneracy and Hall factor of the fast layer
dos = mass / (pi * hbar**2)
eta = np.log(np.expm1(n[0] / (dos * kT)))
filled = quad(lambda x: 1 / (1 + np.exp(x - eta)), 0, 60)[0] * dos * kT
assert abs(filled / n[0] - 1) < 1e-7
powers = (0.5, 1.0)
factors, n_factor = [], []
for p in powers:
    limit = gamma(2 + 2 * p) / gamma(2 + p)**2
    assert abs(hall_factor(-20, p) / limit - 1) < 1e-5
    assert abs(hall_factor(100, p) - 1) < 1e-3
    r = hall_factor(eta, p)
    x, w = energy_weights(eta)
    mob = mu[0] * x**p / trapezoid(w * x**p, x)
    b = 0.005
    sxx = e * n[0] * trapezoid(w * mob / (1 + (mob * b)**2), x)
    sxy = e * n[0] * trapezoid(w * mob**2 * b / (1 + (mob * b)**2), x)
    sxx += sigma[1] / (1 + (mu[1] * b)**2)
    sxy += sigma[1] * mu[1] * b / (1 + (mu[1] * b)**2)
    direct = b * (sxx**2 + sxy**2) / (e * sxy)
    formula = weak_density(n, mu, np.array([r, 1.0]))
    assert abs(direct / formula - 1) < 1e-3
    assert formula < nH
    factors.append(r)
    n_factor.append(formula)
assert abs(hall_factor(eta, 0.0) - 1) < 1e-9

# Second subband in the fast layer, half the mobility, same mean mobility


def two_subbands(y):
    return np.log1p(np.exp(y)) + np.log1p(np.exp(y - spacing / kT))


eta2 = brentq(lambda y: two_subbands(y) - n[0] / (dos * kT), -20, 20)
share = np.log1p(np.exp(eta2 - spacing / kT)) / two_subbands(eta2)
mu_low = mu[0] / (1 - share / 2)
n3 = np.array([n[0] * (1 - share), n[0] * share, n[1]])
mu3 = np.array([mu_low, mu_low / 2, mu[1]])
n_sub = force_balance(n3, mu3, B_small, Jx)[0]
r_sub = (1 - share + share / 4) / (1 - share / 2)**2
assert abs(n_sub / weak_density(n, mu, np.array([r_sub, 1.0])) - 1) < 1e-5

cyclotron = hbar * e * B / mass
assert cyclotron < 0.1 * kT


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Density of layer 1", n[0] / 1e4, "cm^-2")
show("Density of layer 2", n[1] / 1e4, "cm^-2")
show("Mobility of layer 1", mu[0] * 1e4, "cm^2/(V s)")
show("Mobility of layer 2", mu[1] * 1e4, "cm^2/(V s)")
show("Temperature", T, "K")
show("Magnetic field", B, "T")
show("Current", current * 1e6, "uA")
show("Bar width", W * 1e6, "um")
show("True total density", N_total / 1e4, "cm^-2")
show("Sum n mu", np.sum(n * mu), "1/(V s)")
show("Sum n mu^2", np.sum(n * mu**2), "m^2/(V s)^2")
show("Layer 1 share of current", 100 * sigma[0] / sigma.sum(), "%")
show("Layer 1 share of sum n mu^2",
     100 * n[0] * mu[0]**2 / np.sum(n * mu**2), "%")
show("Weak-field Hall density", nH / 1e4, "cm^-2")
show("Hall density / true total", nH / N_total, "(ratio)")
show("Missing density", (N_total - nH) / 1e4, "cm^-2")
show("Hall mobility", muH * 1e4, "cm^2/(V s)")
show("Zero-field sheet resistance", 1 / sigma.sum(), "ohm")
show("Weak-field Hall slope, magnitude", 1 / (e * nH), "ohm/T")
show("Hall voltage, weak-field formula", V_common * 1e3, "mV")
show("Hall voltage, full field solution", -Ey_B * W * 1e3, "mV")
show("Layer 1 transverse / total current", 100 * Jy_B[0] / Jx, "%", 3)
show("Layer 2 transverse / total current", 100 * Jy_B[1] / Jx, "%", 3)
show("Crossover field B*", B_star, "T")
show("mu1 B", mu[0] * B, "(ratio)")
show("Hall density at the example field", n_B / 1e4, "cm^-2")
show("Its rise over the weak-field value", 100 * (n_B / nH - 1), "%", 2)
show("Sheet resistance rise at this field", 100 * (Ex_B / Ex0 - 1), "%", 2)
show("Hall density at 100 B* (classical)", n_high / 1e4, "cm^-2")
show("Interlayer barrier", barrier / e, "eV")
show("Interlayer contact resistivity", rho_c * 1e4, "ohm cm^2", 2)
show("Exchange length lambda", lam * 1e6, "um", 3)
show("Hall density from layer 1 voltage", n_layers[0] / 1e4, "cm^-2")
show("Hall density from layer 2 voltage", n_layers[1] / 1e4, "cm^-2")
show("Effective mass", mass / m_e, "m_e")
show("Thermal energy kT", kT / e * 1e3, "meV")
show("Zero-temperature Fermi energy", n[0] / dos / e * 1e3, "meV")
show("Chemical potential / kT at 300 K", eta, "(ratio)", 3)
for p, r, value in zip(powers, factors, n_factor):
    show(f"Hall factor of layer 1, tau ~ E^{p}", r, "(ratio)", 3)
    show(f"Hall density, tau ~ E^{p}", value / 1e4, "cm^-2", 3)
show("Subband spacing", spacing / e * 1e3, "meV")
show("Second-subband share of layer 1", 100 * share, "%", 3)
show("Hall density with second subband", n_sub / 1e4, "cm^-2", 3)
show("Cyclotron energy", cyclotron / e * 1e3, "meV", 3)
show("Driving field", Ex0 / 100, "V/cm", 3)
print("PASS")
```

Printed output:

```
Density of layer 1: 1e+12 cm^-2
Density of layer 2: 1e+12 cm^-2
Mobility of layer 1: 8000 cm^2/(V s)
Mobility of layer 2: 1000 cm^2/(V s)
Temperature: 300 K
Magnetic field: 0.5 T
Current: 10 uA
Bar width: 100 um
True total density: 2e+12 cm^-2
Sum n mu: 9e+15 1/(V s)
Sum n mu^2: 6.5e+15 m^2/(V s)^2
Layer 1 share of current: 88.89 %
Layer 1 share of sum n mu^2: 98.46 %
Weak-field Hall density: 1.246e+12 cm^-2
Hall density / true total: 0.6231 (ratio)
Missing density: 7.538e+11 cm^-2
Hall mobility: 7222 cm^2/(V s)
Zero-field sheet resistance: 693.5 ohm
Weak-field Hall slope, magnitude: 500.9 ohm/T
Hall voltage, weak-field formula: 2.504 mV
Hall voltage, full field solution: 2.497 mV
Layer 1 transverse / total current: 3.43 %
Layer 2 transverse / total current: -3.43 %
Crossover field B*: 5.625 T
mu1 B: 0.4 (ratio)
Hall density at the example field: 1.25e+12 cm^-2
Its rise over the weak-field value: 0.3 %
Sheet resistance rise at this field: 1.2 %
Hall density at 100 B* (classical): 2e+12 cm^-2
Interlayer barrier: 0.2 eV
Interlayer contact resistivity: 8.2e-05 ohm cm^2
Exchange length lambda: 1.08 um
Hall density from layer 1 voltage: 1.243e+12 cm^-2
Hall density from layer 2 voltage: 1.27e+12 cm^-2
Effective mass: 0.067 m_e
Thermal energy kT: 25.85 meV
Zero-temperature Fermi energy: 35.73 meV
Chemical potential / kT at 300 K: 1.09 (ratio)
Hall factor of layer 1, tau ~ E^0.5: 1.08 (ratio)
Hall density, tau ~ E^0.5: 1.16e+12 cm^-2
Hall factor of layer 1, tau ~ E^1.0: 1.3 (ratio)
Hall density, tau ~ E^1.0: 9.63e+11 cm^-2
Subband spacing: 50 meV
Second-subband share of layer 1: 18.9 %
Hall density with second subband: 1.19e+12 cm^-2
Cyclotron energy: 0.864 meV
Driving field: 0.694 V/cm
PASS
```
